\section*{The Pasternack inversion relation for the hydrogen-like atom}

The radial moment $\langle r^s\rangle$ of a bound electron is the average of the $s$-th power of its distance from the attracting centre, weighted with the probability density. If a potential proportional to $r^s$ is added to the Hamiltonian, the first-order energy shift is proportional to this moment. The Pasternack inversion relation expresses every finite moment of integer power $-2$ or lower through a moment of power $-1$ or higher in the same state.

The derivation has three steps. The radial Schr\"odinger equation gives a recursion between three neighbouring moments. An integration by parts connects the moments of powers $-1$ and $-2$. An induction then carries this connection to all the other pairs.

\section{Premises and notation}

We treat one nonrelativistic electron of mass $\mu$ and charge $-e$, without spin, in the field of a fixed point charge $+Ze$. The surrounding medium has a constant permittivity $\varepsilon$. In SI units the Hamiltonian and its natural length are
\begin{equation}
H=-\frac{\hbar^2}{2\mu}\nabla^2-\frac{Ze^2}{4\pi\varepsilon r},
\qquad
a=\frac{4\pi\varepsilon\hbar^2}{Z\mu e^2}.
\label{eq:H}
\end{equation}
For an atom in vacuum with an infinitely heavy nucleus, $\varepsilon=\varepsilon_0$ and $\mu=m_e$, so that $a=a_0/Z$ with $a_0$ the Bohr radius. For the hydrogenic model of a donor in a semiconductor, $\mu$ is an isotropic effective mass, $\varepsilon$ is the permittivity of the host, and $a$ is the effective Bohr radius. The derivation covers both cases, because the parameters enter the moments through $a$ alone.

We take the standard bound states of the Coulomb problem as known. In spherical coordinates they are
\begin{equation}
\psi_{nlm}=\frac{U(r)}{r}\,Y_{lm}(\theta,\varphi),
\qquad
E_n=-\frac{\hbar^2}{2\mu a^2n^2},
\label{eq:states}
\end{equation}
with integers $n\ge1$, $0\le l\le n-1$ and $|m|\le l$. The spherical harmonics $Y_{lm}$ are normalised on the unit sphere. The function $U$ is real, and $U^2\,dr$ is the probability of finding the electron between $r$ and $r+dr$. The moments are therefore
\begin{equation}
\langle r^s\rangle=\int_0^\infty r^s\,U(r)^2\,dr,
\qquad \langle r^0\rangle=1 .
\label{eq:moment}
\end{equation}
They do not depend on $m$. Throughout, $s$ is an integer, and all moments in one equation belong to the same $n$ and $l$. We use three abbreviations:
\begin{equation}
\Lambda=l(l+1),\qquad \lambda=2l+1,\qquad \nu=n-l-1 .
\end{equation}
The first two are related by $\lambda^2=4\Lambda+1$.

\section{The radial equation in scaled form}

By the definition of $a$, the Coulomb energy is $-\hbar^2/(\mu a r)$. Inserting \eqref{eq:states} into $H\psi=E_n\psi$ and multiplying by $-2\mu/\hbar^2$ gives
\begin{equation}
\frac{d^2U}{dr^2}=\left[\frac{\Lambda}{r^2}-\frac{2}{ar}+\frac{1}{n^2a^2}\right]U .
\end{equation}
We remove the units by setting $\rho=2r/(na)$ and $u(\rho)=\sqrt{na/2}\;U(r)$. The square root keeps the integral of $u^2$ over $\rho$ equal to one. With a prime for $d/d\rho$, the equation becomes
\begin{equation}
u''=Q\,u,
\qquad
Q(\rho)=\frac{\Lambda}{\rho^2}-\frac{n}{\rho}+\frac14 .
\label{eq:radial}
\end{equation}
The dimensionless moments $M_s$ and the physical moments are connected by
\begin{equation}
M_s=\int_0^\infty\rho^s u^2\,d\rho,
\qquad
\langle r^s\rangle=\left(\frac{na}{2}\right)^{s}M_s .
\label{eq:scale}
\end{equation}

The bound solution of \eqref{eq:radial} is
\begin{equation}
u=N\rho^{\,l+1}e^{-\rho/2}f(\rho),
\label{eq:u}
\end{equation}
where $N$ is the normalisation constant and $f=L_\nu^{(\lambda)}$ is the associated Laguerre polynomial of degree $\nu$. We fix its convention by the Rodrigues formula
\begin{equation}
\rho^{\lambda}e^{-\rho}f(\rho)=\frac{1}{\nu!}\,\frac{d^\nu}{d\rho^\nu}\left(\rho^{\nu+\lambda}e^{-\rho}\right).
\label{eq:rodrigues}
\end{equation}

These expressions decide which moments exist. At large $\rho$ the exponential makes every integral converge. At small $\rho$, the lowest power in \eqref{eq:rodrigues} gives $f(0)=(\nu+\lambda)!/(\nu!\,\lambda!)$, which is not zero. The integrand of $M_s$ therefore starts as a nonzero multiple of $\rho^{\,s+2l+2}$. A power of $\rho$ is integrable at the origin when its exponent exceeds $-1$, so
\begin{equation}
M_s \text{ is finite for } s\ge-2l-2
\text{ and infinite for } s\le-2l-3 .
\label{eq:finite}
\end{equation}

\section{Step one: a recursion between moments}

The moments are integrals of the density $w=u^2$, so we first find a differential equation for $w$ itself. Differentiating twice and using \eqref{eq:radial} gives
\begin{equation}
w'=2uu',
\qquad
w''=2(u')^2+2Qw .
\end{equation}
In the third derivative, the term $2(u')^2$ produces $4u'u''=4Quu'=2Qw'$. The term $2Qw$ produces $2Qw'+2Q'w$. Their sum is
\begin{equation}
w'''=4Qw'+2Q'w .
\label{eq:third}
\end{equation}
This equation is linear in $w$, and its coefficients are sums of powers of $\rho$. Multiplying it by $\rho^{s+1}$ and integrating from zero to infinity will therefore give a linear relation between moments.

On the left we integrate by parts three times, moving all derivatives from $w$ to the power:
\begin{equation}
\begin{aligned}
\int_0^\infty\rho^{s+1}w'''\,d\rho
={}&\Big[\rho^{s+1}w''-(s+1)\rho^{s}w'+s(s+1)\rho^{s-1}w\Big]_0^\infty\\
&-(s+1)s(s-1)\,M_{s-2}.
\end{aligned}
\label{eq:left}
\end{equation}
On the right we integrate the term containing $w'$ by parts once:
\begin{equation}
\begin{aligned}
\int_0^\infty\rho^{s+1}\left(4Qw'+2Q'w\right)d\rho
={}&\Big[4\rho^{s+1}Qw\Big]_0^\infty\\
&-\int_0^\infty\left[4(s+1)\rho^{s}Q+2\rho^{s+1}Q'\right]w\,d\rho .
\end{aligned}
\label{eq:right}
\end{equation}

All boundary terms vanish at infinity because of the factor $e^{-\rho}$ in $w$. Near the origin $w$ starts as $\rho^{2l+2}$, so each boundary term is bounded by a constant times $\rho^{\,s+2l+1}$. They all vanish there if $s\ge-2l$. By \eqref{eq:finite}, the same condition makes $M_{s-2}$ finite, and with it $M_{s-1}$ and $M_s$. We impose this condition from here on.

With $Q'=-2\Lambda/\rho^3+n/\rho^2$, the bracket under the last integral is
\begin{equation}
4(s+1)\rho^{s}Q+2\rho^{s+1}Q'
=(s+1)\rho^{s}-2n(2s+1)\rho^{s-1}+4s\Lambda\rho^{s-2}.
\end{equation}
We now equate \eqref{eq:left} and \eqref{eq:right} and bring all terms to the left side. The coefficient of $M_{s-2}$ is $4s\Lambda-s(s^2-1)=s(\lambda^2-s^2)$. The result is the Kramers--Pasternack recursion,
\begin{equation}
(s+1)M_s-2n(2s+1)M_{s-1}+s\left(\lambda^2-s^2\right)M_{s-2}=0,
\qquad s\ge-2l .
\label{eq:rec}
\end{equation}

The value $s=0$ is allowed for every $l$. The last term then vanishes, and the normalisation $M_0=1$ gives
\begin{equation}
M_{-1}=\frac{1}{2n}.
\label{eq:Mm1}
\end{equation}
Taking $s=1,2,3,\dots$ in turn yields all positive moments from $M_0$ and $M_{-1}$.

The recursion does not lead downward from $M_{-1}$ to $M_{-2}$. These two moments appear together at $s=0$ and at $s=-1$. In the first case the coefficient of $M_{-2}$ is zero, and in the second the coefficient of $M_{-1}$ is zero. The recursion thus splits into an upper family, with powers $-1,0,1,\dots$, and a lower family, with powers $-2,-3,\dots,-2l-2$. We need one further relation to join them.

\section{Step two: joining the two families}

The link comes from an orthogonality property of $f$. Let $g$ be a polynomial of degree less than $\nu$. Insert \eqref{eq:rodrigues} and integrate by parts $\nu$ times:
\begin{equation}
\int_0^\infty\rho^{\lambda}e^{-\rho}f\,g\,d\rho
=\frac{(-1)^\nu}{\nu!}\int_0^\infty\rho^{\nu+\lambda}e^{-\rho}\,\frac{d^\nu g}{d\rho^\nu}\,d\rho=0 .
\label{eq:orth}
\end{equation}
Each boundary term contains a derivative of $\rho^{\nu+\lambda}e^{-\rho}$ of order at most $\nu-1$, which vanishes at the origin and decays exponentially at infinity. The remaining integral is zero because the $\nu$-th derivative of $g$ is zero.

From \eqref{eq:u} and $2l+2=\lambda+1$, the two moments to be joined are
\begin{equation}
M_{-1}=N^2\int_0^\infty\rho^{\lambda}e^{-\rho}f^2\,d\rho,
\qquad
M_{-2}=N^2\int_0^\infty\rho^{\lambda-1}e^{-\rho}f^2\,d\rho .
\end{equation}
We multiply the second by $\lambda$, recognise $\lambda\rho^{\lambda-1}$ as the derivative of $\rho^\lambda$, and integrate by parts. The boundary term vanishes because $\lambda\ge1$, and we obtain
\begin{equation}
\lambda M_{-2}
=-N^2\int_0^\infty\rho^{\lambda}\left(e^{-\rho}f^2\right)'d\rho
=M_{-1}-2N^2\int_0^\infty\rho^{\lambda}e^{-\rho}f f'\,d\rho .
\end{equation}
For $\nu\ge1$ the derivative $f'$ is a polynomial of degree $\nu-1$, so the last integral vanishes by \eqref{eq:orth}. For $\nu=0$ it vanishes because $f'=0$. In both cases
\begin{equation}
M_{-2}=\frac{M_{-1}}{2l+1}.
\label{eq:seed}
\end{equation}

\section{Step three: reflecting the recursion}

We number the members of both families by an integer $k\ge0$, starting from the link \eqref{eq:seed}. The $k$-th member of the upper family is $M_{k-1}$, and the $k$-th member of the lower family is $M_{-k-2}$. The two powers in each pair add up to $-3$.

For the upper family write $A_k=M_{k-1}$. Setting $s=k$ in \eqref{eq:rec} gives
\begin{equation}
(k+1)A_{k+1}=2n(2k+1)A_k-k\left(\lambda^2-k^2\right)A_{k-1},
\label{eq:A}
\end{equation}
where the last term is absent for $k=0$.

For the lower family set $s=-k-1$. The condition $s\ge-2l$ becomes $k\le2l-1$. Since $s+1=-k$ and $2s+1=-(2k+1)$, the recursion reads
\begin{equation}
(k+1)\left[\lambda^2-(k+1)^2\right]M_{-k-3}
=2n(2k+1)M_{-k-2}-k\,M_{-k-1}.
\label{eq:lower}
\end{equation}
The middle coefficient is the same as in \eqref{eq:A}, but the factor containing $\lambda^2$ stands at the other end. We can move it by rescaling each member of the family. Define
\begin{equation}
C_k=\frac{(2l-k)!}{(2l+k+1)!},
\qquad
M_{-k-2}=C_kB_k,
\qquad 0\le k\le2l .
\label{eq:C}
\end{equation}
All $C_k$ in this range are positive, so the numbers $B_k$ are well defined. Cancelling the factorials in the ratio of two neighbours gives
\begin{equation}
\frac{C_{k-1}}{C_k}=(2l+1-k)(2l+1+k)=\lambda^2-k^2,
\qquad 1\le k\le 2l .
\label{eq:ratio}
\end{equation}

We apply this ratio to the two outer moments in \eqref{eq:lower}, once with $k+1$ in place of $k$ and once as it stands:
\begin{equation}
\begin{aligned}
\left[\lambda^2-(k+1)^2\right]M_{-k-3}&=C_kB_{k+1},\\
M_{-k-1}&=\left(\lambda^2-k^2\right)C_kB_{k-1}.
\end{aligned}
\end{equation}
The second line is needed for $k\ge1$; at $k=0$ its term in \eqref{eq:lower} has a zero coefficient. Every term of \eqref{eq:lower} now contains the factor $C_k$. Dividing it out leaves
\begin{equation}
(k+1)B_{k+1}=2n(2k+1)B_k-k\left(\lambda^2-k^2\right)B_{k-1},
\qquad 0\le k\le2l-1 .
\label{eq:B}
\end{equation}

Equations \eqref{eq:A} and \eqref{eq:B} are the same recursion. Their starting values also agree: $C_0=1/(2l+1)$, so \eqref{eq:seed} gives $B_0=M_{-1}=A_0$. For $l=0$ this is the whole range. For $l\ge1$, the two recursions at $k=0$ give $B_1=2nB_0=2nA_0=A_1$. Now suppose that the sequences agree at $k-1$ and at $k$, with $1\le k\le2l-1$. The right sides of \eqref{eq:A} and \eqref{eq:B} are then equal, and division by $k+1$ gives $B_{k+1}=A_{k+1}$. By induction $B_k=A_k$ up to $k=2l$, that is,
\begin{equation}
M_{-k-2}=C_k\,M_{k-1},\qquad 0\le k\le2l .
\label{eq:invM}
\end{equation}

It remains to restore the units with \eqref{eq:scale}. Converting $M_{-k-2}$ contributes $k+2$ factors of $2/(na)$, and converting $M_{k-1}$ contributes $k-1$ more. The result is the Pasternack inversion relation:
\begin{equation}
\boxed{\;
\langle r^{-k-2}\rangle
=\left(\frac{2}{na}\right)^{2k+1}\frac{(2l-k)!}{(2l+k+1)!}\;\langle r^{k-1}\rangle,
\qquad k=0,1,\dots,2l .\;}
\label{eq:inv}
\end{equation}

The relation holds for the bound states \eqref{eq:states} of the Hamiltonian \eqref{eq:H}, with both averages taken in the same state. Its last case, $k=2l$, gives $\langle r^{-2l-2}\rangle$. By \eqref{eq:finite} the next lower moment is infinite, so the relation covers every finite member of the lower family.

The states with $l=n-1$ allow a direct check. They have $f=1$, and the integral of $\rho^p e^{-\rho}$ from zero to infinity is $p!$. Hence $M_s=(2l+2+s)!/(2l+2)!$. The quotient $M_{-k-2}/M_{k-1}$ is then $(2l-k)!/(2l+k+1)!$, in agreement with \eqref{eq:invM}.

\section{Closed forms down to the inverse sixth power}

To reach $\langle r^{-6}\rangle$ we need $k=4$, and therefore the positive moments up to the third. The recursion \eqref{eq:rec} at $s=1,2,3$ reads
\begin{equation}
\begin{aligned}
2M_1&=6nM_0-4\Lambda M_{-1},\\
3M_2&=10nM_1-2(4\Lambda-3)M_0,\\
4M_3&=14nM_2-12(\Lambda-2)M_1 .
\end{aligned}
\end{equation}
Starting from $M_0=1$ and \eqref{eq:Mm1}, and solving line by line, we find
\begin{equation}
M_1=\frac{3n^2-\Lambda}{n},
\qquad
M_2=2\left(5n^2+1-3\Lambda\right),
\qquad
M_3=\frac{S}{n},
\end{equation}
where
\begin{equation}
\begin{aligned}
S&=7n^2\left(5n^2+1-3\Lambda\right)-3(\Lambda-2)\left(3n^2-\Lambda\right)\\
&=35n^4+25n^2-30n^2\Lambda+3\Lambda(\Lambda-2).
\end{aligned}
\label{eq:S}
\end{equation}
In physical units the upper family begins with
\begin{equation}
\begin{gathered}
\langle r^{-1}\rangle=\frac{1}{n^2a},
\qquad
\langle r^0\rangle=1,
\qquad
\langle r\rangle=\frac a2\left(3n^2-\Lambda\right),\\
\langle r^2\rangle=\frac{n^2a^2}{2}\left(5n^2+1-3\Lambda\right),
\qquad
\langle r^3\rangle=\frac{n^2a^3}{8}\,S .
\end{gathered}
\label{eq:positive}
\end{equation}

The reciprocal of $C_k$ is the product of the $2k+1$ consecutive integers from $2l+1-k$ to $2l+1+k$. Taking a factor of two out of each cancels the $2^{2k+1}$ in \eqref{eq:inv}, which becomes
\begin{equation}
\langle r^{-k-2}\rangle=\frac{\langle r^{k-1}\rangle}{(na)^{2k+1}D_k},
\qquad
D_k=\prod_{j=-k}^{k}\left(l+\frac{1+j}{2}\right).
\label{eq:short}
\end{equation}
The factors of $D_k$ advance in steps of one half and are centred on $l+\tfrac12$. Inserting the five moments \eqref{eq:positive} in order gives
\begin{align}
\langle r^{-2}\rangle&=\frac{1}{a^2n^3\left(l+\frac12\right)}, && l\ge0,\\
\langle r^{-3}\rangle&=\frac{1}{a^3n^3\,l\left(l+\frac12\right)(l+1)}, && l\ge1,\\
\langle r^{-4}\rangle&=\frac{3n^2-\Lambda}{2a^4n^5\left(l-\frac12\right)l\left(l+\frac12\right)(l+1)\left(l+\frac32\right)}, && l\ge1,\label{eq:r4}\\
\langle r^{-5}\rangle&=\frac{5n^2+1-3\Lambda}{2a^5n^5D_3}, && l\ge2,\\
\langle r^{-6}\rangle&=\frac{35n^4+25n^2-30n^2\Lambda+3\Lambda(\Lambda-2)}{8a^6n^7D_4}, && l\ge2.\label{eq:r6}
\end{align}
Each condition on $l$ is the requirement $k\le2l$ for integer $l$. Written out, the product in the last denominator is
\begin{equation}
D_4=\left(l-\tfrac32\right)(l-1)\left(l-\tfrac12\right)l\left(l+\tfrac12\right)(l+1)\left(l+\tfrac32\right)(l+2)\left(l+\tfrac52\right).
\label{eq:D4}
\end{equation}

\section{Illustration: quadrupole polarisation in high-$l$ states}

Consider a model atom of the rubidium kind: one outer electron in vacuum, bound to an infinitely heavy ion core of charge $+e$. Then $Z=1$ and $a=a_0$. The isolated core is spherical. We assume that the electron induces in it a dipole moment and a quadrupole moment, and that both follow the electron's position linearly and without delay.

Let $\sigma$ be the charge density of the core at the point $\boldsymbol\xi$, and let $\gamma$ be the angle between $\boldsymbol\xi$ and the direction to the electron. For $\xi<r$, the inverse distance between this point and the electron is the sum over $j\ge0$ of $\xi^jP_j(\cos\gamma)/r^{j+1}$, where $P_j$ is a Legendre polynomial. The term of order $j$ couples the electron to the multipole moment
\begin{equation}
q_j=\int\sigma(\boldsymbol\xi)\,\xi^jP_j(\cos\gamma)\,d^3\xi .
\end{equation}
The monopole $q_0=e$ gives the Coulomb term already contained in \eqref{eq:H}. For the dipole ($j=1$) and the quadrupole ($j=2$), linear response means that deforming the core costs an energy quadratic in $q_j$. The sum of deformation and interaction energies is
\begin{equation}
W_j=\frac{1}{4\pi\varepsilon_0}\left(\frac{q_j^2}{2\alpha_j}-\frac{e\,q_j}{r^{j+1}}\right).
\end{equation}
This equation fixes our convention for the polarisabilities: $\alpha_1$ is a length cubed and $\alpha_2$ is a length to the fifth power. The minimum of $W_j$ lies at $q_j=e\alpha_j/r^{j+1}$. Adding the two minimum values gives the polarisation potential
\begin{equation}
V(r)=-\frac{e^2}{8\pi\varepsilon_0}\left(\frac{\alpha_1}{r^4}+\frac{\alpha_2}{r^6}\right).
\end{equation}

The model treats the core as a point, so that this form is used at every $r>0$, and takes the level shift to first order in $V$. Because $V$ is spherically symmetric, it does not couple states of different $l$ or $m$. For $l\ge2$ the shift is therefore the sum of two finite expectation values, a dipole part and a quadrupole part:
\begin{equation}
\Delta_{\mathrm d}=-\frac{e^2\alpha_1}{8\pi\varepsilon_0}\langle r^{-4}\rangle,
\qquad
\Delta_{\mathrm q}=-\frac{e^2\alpha_2}{8\pi\varepsilon_0}\langle r^{-6}\rangle .
\label{eq:shifts}
\end{equation}
In the quotient of \eqref{eq:r6} and \eqref{eq:r4} the five central factors of $D_4$ cancel, leaving
\begin{equation}
\frac{\Delta_{\mathrm q}}{\Delta_{\mathrm d}}
=\frac{\alpha_2}{\alpha_1a_0^2}\,
\frac{S}{4n^2\left(3n^2-\Lambda\right)\left(l-\frac32\right)(l-1)(l+2)\left(l+\frac52\right)} .
\label{eq:quot}
\end{equation}

We take the assumed polarisabilities $\alpha_1=10\,a_0^3$ and $\alpha_2=40\,a_0^5$ and the shell $n=30$. The shifts that follow belong to this model and are not data for rubidium. They are quoted as frequencies, that is, divided by the Planck constant $h$.

For $l=5$, equations \eqref{eq:S} and \eqref{eq:D4} give $S=2.757 \times 10^{7}$ and $D_4=3.547 \times 10^{6}$. The positive moment from \eqref{eq:positive} is $\langle r^3\rangle=3.101 \times 10^{9}\,a_0^3$. The inversion \eqref{eq:short} with $k=4$ turns it into
\begin{equation}
10^{12}a_0^6\,\langle r^{-6}\rangle
=10^{12}\,\frac{\langle r^3\rangle}{a_0^3\,n^9D_4}
=44.4.
\end{equation}
Expressed as lengths, the two moments are $\langle r^3\rangle^{1/3}=77.2$ nm and $\langle r^{-6}\rangle^{-1/6}=2.81$ nm. Equation \eqref{eq:shifts} then gives the quadrupole shift $\Delta_{\mathrm q}/h=-5.84$ MHz. The same steps for the neighbouring values of $l$, together with \eqref{eq:r4} and \eqref{eq:quot}, give the following table.

\begin{center}
\begin{tabular}{ccccc}
\hline
$l$ & $10^{12}a_0^6\langle r^{-6}\rangle$ & $\Delta_{\mathrm d}/h$ (MHz) & $\Delta_{\mathrm q}/h$ (MHz) & $\Delta_{\mathrm q}/\Delta_{\mathrm d}$ (\%)\\
\hline
4 & $314$ & $-1047.1$ & $-41.3$ & $3.95$\\
5 & $44.4$ & $-374.5$ & $-5.84$ & $1.56$\\
6 & $9.04$ & $-159.8$ & $-1.19$ & $0.744$\\
7 & $2.35$ & $-77.1$ & $-0.309$ & $0.400$\\
8 & $0.726$ & $-40.8$ & $-0.0955$ & $0.234$\\
\hline
\end{tabular}
\end{center}

Both terms lower each level, and across the table the quadrupole term falls faster with $l$ than the dipole term. Since the unperturbed energy $E_n$ does not depend on $l$, the spacing of two levels within the shell is the difference of their shifts. In the model, the $l=6$ level lies $219.4$ MHz above the $l=5$ level. The quadrupole term contributes $4.66$ MHz of this interval, or $2.1$\,\%.